# Body Effect: Threshold Rise from Reverse Source-Body Bias: test program

```python
"""
Body effect of a long n-channel MOSFET on uniformly doped p-type silicon.
Result under test: a reverse source-body bias V raises the threshold,
referred to the source, by
    gamma * (sqrt(2 phi_F + V) - sqrt(2 phi_F)),
    gamma = sqrt(2 q eps_s N_A) / C_ox,
about 0.20 V for V = 2 V, N_A = 1e17 cm^-3 and 5 nm of SiO2.
phi_F: Fermi potential of the body; eps_s: silicon permittivity;
C_ox: oxide capacitance per area; Vt = kT/q: thermal voltage.
Threshold: surface electron density equal to the acceptor density N_A.
The independent road is a numerical solution of the nonlinear Poisson
equation with holes, electrons and acceptors. All quantities are in SI
inside the program; engineering units are used only for printing.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq

q, kB, hbar = const.e, const.k, const.hbar
m0, eps0 = const.m_e, const.epsilon_0

# Chosen inputs (rough standard values for silicon and its oxide)
T = 300.0
NA = 1e23
ni = 1e16
t_ox = 5e-9
V_bias = 2.0
eps_s_rel, eps_ox_rel = 11.7, 3.9
eps_s, eps_ox = eps_s_rel * eps0, eps_ox_rel * eps0
Vt = kB * T / q
C_ox = eps_ox / t_ox

# Derived closed formulas
phiF = Vt * np.log(NA / ni)
gamma = np.sqrt(2 * q * eps_s * NA) / C_ox


def threshold_charge(V):
    return np.sqrt(2 * q * eps_s * NA * (2 * phiF + V))


def depletion_width(V):
    return np.sqrt(2 * eps_s * (2 * phiF + V) / (q * NA))


rise = gamma * (np.sqrt(2 * phiF + V_bias) - np.sqrt(2 * phiF))
Q0, Q2 = threshold_charge(0.0), threshold_charge(V_bias)
W0, W2 = depletion_width(0.0), depletion_width(V_bias)
F0, F2 = Q0 / eps_s, Q2 / eps_s
slope0 = gamma / (2 * np.sqrt(2 * phiF))
slope2 = gamma / (2 * np.sqrt(2 * phiF + V_bias))


def integrate(y, x):
    return float(np.sum(0.5 * (y[1:] + y[:-1]) * np.diff(x)))


def solve_body(psi_s, V, cells=1200, electrons=True):
    """Newton solution of Poisson's equation for a given surface potential."""
    s = np.linspace(0.0, 1.0, cells + 1)
    x = 400e-9 * np.sinh(5 * s) / np.sinh(5)
    h = np.diff(x)
    width = 0.5 * (h[1:] + h[:-1])
    guess_w = np.sqrt(2 * eps_s * psi_s / (q * NA))
    psi = psi_s * np.clip(1 - x / guess_w, 0, None) ** 2
    converged = False
    for _ in range(300):
        p = NA * np.exp(-psi / Vt)
        n = float(electrons) * ni**2 / NA * np.exp((psi - V) / Vt)
        rho = q * (p - n - NA)
        flux = eps_s * np.diff(psi) / h
        residual = np.diff(flux) + rho[1:-1] * width
        band = np.zeros((3, cells - 1))
        band[0, 1:] = eps_s / h[1:-1]
        band[2, :-1] = eps_s / h[1:-1]
        band[1] = (-eps_s * (1 / h[1:] + 1 / h[:-1])
                   - q * (p + n)[1:-1] / Vt * width)
        step = solve_banded((1, 1), band, -residual)
        psi[1:-1] += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-9:
            converged = True
            break
    assert converged, "Poisson solution did not converge"
    p = NA * np.exp(-psi / Vt)
    n = float(electrons) * ni**2 / NA * np.exp((psi - V) / Vt)
    return {"Q": integrate(q * (NA + n - p), x),
            "Q_acceptor": integrate(q * (NA - p), x),
            "N_inv": integrate(n, x),
            "edge": float(np.interp(-NA / 2, -p[::-1], x[::-1]))
            if p[0] > p[-1] else float(np.interp(NA / 2, p, x))}


def gate_source(psi_s, V, solution):
    """Gate-source voltage measured from the flat-band voltage."""
    return psi_s - V + solution["Q"] / C_ox


def numerical_threshold(V, cells=1200):
    psi_s = 2 * phiF + V
    return gate_source(psi_s, V, solve_body(psi_s, V, cells))


# Threshold from the full Poisson equation
body0 = solve_body(2 * phiF, 0.0)
body2 = solve_body(2 * phiF + V_bias, V_bias)
rise_num = numerical_threshold(V_bias) - numerical_threshold(0.0)
rise_coarse = (numerical_threshold(V_bias, 600)
               - numerical_threshold(0.0, 600))
assert abs(body0["Q"] / Q0 - 1) < 1e-3
assert abs(body2["Q"] / Q2 - 1) < 1e-3
assert abs(rise_num - rise) < 5e-4
assert abs(rise_num - rise_coarse) < 5e-4
assert abs(rise_num - 0.20) < 0.005

# Charge law away from threshold, and with the electrons removed
for V in (0.0, V_bias):
    for offset in (-0.1, 0.1):
        psi_s = 2 * phiF + V + offset
        law = np.sqrt(2 * q * eps_s * NA
                      * (psi_s - Vt + Vt * np.exp(offset / Vt)))
        assert abs(solve_body(psi_s, V)["Q"] / law - 1) < 2e-3
    psi_s = 2 * phiF + V
    bare = solve_body(psi_s, V, electrons=False)["Q"]
    law = np.sqrt(2 * q * eps_s * NA * (psi_s - Vt))
    assert abs(bare / law - 1) < 1e-3

# The rise is carried by acceptors in a wider depletion layer
acceptor_rise = (body2["Q_acceptor"] - body0["Q_acceptor"]) / C_ox
assert abs(acceptor_rise / rise_num - 1) < 0.02
debye = np.sqrt(eps_s * Vt / (q * NA))
assert abs(body0["edge"] - W0) < 2 * debye
assert abs(body2["edge"] - W2) < 2 * debye

# Initial slope by a central difference of the numerical threshold
dV = 0.05
slope_num = (numerical_threshold(dV) - numerical_threshold(-dV)) / (2 * dV)
assert abs(slope_num - slope0) < 1e-3
assert V_bias * slope_num > rise_num


def gate_at_density(target, V):
    """Gate-source voltage that gives a chosen electron sheet density."""
    def mismatch(psi_s):
        return np.log(solve_body(psi_s, V)["N_inv"] / target)
    start = 2 * phiF + V
    psi_s = brentq(mismatch, start - 0.1, start + 0.3, xtol=1e-8)
    return gate_source(psi_s, V, solve_body(psi_s, V))


# Second definition: equal electron sheet density at both biases
N_ref = body0["N_inv"]
rise_density = gate_at_density(N_ref, V_bias) - gate_at_density(N_ref, 0.0)
surface_extra = Vt * np.log(F2 / F0)
refill = q * NA * Vt * (1 / F0 - 1 / F2) / C_ox
rise_density_formula = rise + (1 + slope2) * surface_extra + refill
# the formula takes the field as constant across the electron layer
assert abs(rise_density - rise_density_formula) < 2e-3

# Third definition: straight line from strong inversion to zero density
N_low, N_high = 2e16, 4e16


def extrapolated_threshold(V):
    g_low, g_high = gate_at_density(N_low, V), gate_at_density(N_high, V)
    return g_low - N_low * (g_high - g_low) / (N_high - N_low)


rise_line = extrapolated_threshold(V_bias) - extrapolated_threshold(0.0)
# definitions of threshold may differ by about one thermal voltage
assert abs(rise_line - rise) < Vt

# Quantum confinement in a triangular well, silicon (100) surface
# The oxide is taken as a hard wall; a finite barrier lowers the addition to the
# rise by about 2 mV.
m_long, m_trans = 0.916 * m0, 0.19 * m0
index = np.arange(1, 6001)
t = 3 * np.pi * (4 * index - 1) / 8
airy = t ** (2 / 3) * (1 + 5 / (48 * t**2) - 5 / (36 * t**4))


def well_levels(mass, field):
    return airy * (hbar**2 / (2 * mass)) ** (1 / 3) * (q * field) ** (2 / 3)


m_dos = np.sqrt(m_long * m_trans**2)
Nc = 12 * m_dos * (kB * T / (2 * np.pi * hbar**2)) ** 1.5


def quantum_over_classical(field):
    """Sheet density ratio at the same surface potential."""
    ladders = ((2, m_long, m_trans),
               (4, m_trans, np.sqrt(m_long * m_trans)))
    quantum = sum(g * m_plane * kB * T / (np.pi * hbar**2)
                  * np.sum(np.exp(-well_levels(m_z, field) / (kB * T)))
                  for g, m_z, m_plane in ladders)
    return quantum / (Nc * Vt / field)


grid = np.linspace(0, 30e-9, 2002)[1:-1]
dx = grid[1] - grid[0]
kinetic = hbar**2 / (2 * m_long * dx**2) / q
level_fd = eigh_tridiagonal(2 * kinetic + F0 * grid,
                            -kinetic * np.ones(len(grid) - 1),
                            select="i", select_range=(0, 0))[0][0]
level0 = well_levels(m_long, F0)[0] / q
level2 = well_levels(m_long, F2)[0] / q
assert abs(level_fd / level0 - 1) < 2e-3
assert 0.98 < quantum_over_classical(1e5) < 1.0
psi_q0 = -Vt * np.log(quantum_over_classical(F0))
psi_q2 = -Vt * np.log(quantum_over_classical(F2))
quantum_extra = (1 + slope2) * psi_q2 - (1 + slope0) * psi_q0

# Other neglected effects
# Polysilicon: the depletion formula needs a gate drop well above kT/q. Here it
# gives drops of only 0.8 and 2.8 mV, so it does not apply; Poisson's equation
# with Fermi-Dirac statistics gives an addition of about 9 mV. That is a rough
# value, since the gate screens over less than an electron wavelength, where a
# local electron density is not reliable.
# Charge sharing: the triangle estimate is much too large for this long channel.
N_poly = 1e26
poly_extra = (Q2**2 - Q0**2) / (2 * q * eps_s * N_poly)
L_channel = 10e-6
sharing = -(Q2 * W2 - Q0 * W0) / (C_ox * L_channel)
T_hot, gap_extrap = 398.0, 1.21
ni_hot = ni * (T_hot / T) ** 1.5 * np.exp(
    -gap_extrap * q / (2 * kB) * (1 / T_hot - 1 / T))
phiF_hot = kB * T_hot / q * np.log(NA / ni_hot)
rise_hot = gamma * (np.sqrt(2 * phiF_hot + V_bias) - np.sqrt(2 * phiF_hot))
phiF_dop = Vt * np.log(1.1 * NA / ni)
rise_dop = gamma * np.sqrt(1.1) * (np.sqrt(2 * phiF_dop + V_bias)
                                   - np.sqrt(2 * phiF_dop))
F_ox = Q2 / eps_ox
barrier, m_ox = 3.1, 0.4 * m0
action = quad(lambda x: 2 * np.sqrt(2 * m_ox * q * (barrier - F_ox * x))
              / hbar, 0, t_ox)[0]
gap = 1.12
V_built = phiF + gap / 2
F_junction = np.sqrt(2 * q * NA * (V_built + V_bias) / eps_s)

print(f"temperature: {T:.0f} K; thermal voltage: {Vt:.5f} V")
print(f"acceptor density: {NA*1e-6:.1e} cm^-3")
print(f"intrinsic density: {ni*1e-6:.1e} cm^-3")
print(f"relative permittivity Si, SiO2: {eps_s_rel}, {eps_ox_rel}")
print(f"oxide thickness: {t_ox*1e9:.1f} nm")
print(f"source-body reverse bias: {V_bias:.1f} V")
print(f"Fermi potential: {phiF:.4f} V; twice: {2*phiF:.4f} V")
print(f"oxide capacitance: {C_ox*100:.4f} uF/cm2")
print(f"body coefficient gamma: {gamma:.4f} V^0.5")
print(f"square roots at 0 V and 2 V: {np.sqrt(2*phiF):.4f}, "
      f"{np.sqrt(2*phiF+V_bias):.4f} V^0.5")
print(f"depletion width at 0 V, 2 V: {W0*1e9:.1f}, {W2*1e9:.1f} nm")
print(f"threshold charge at 0 V, 2 V: {Q0*100:.4f}, {Q2*100:.4f} uC/cm2")
print(f"surface field at 0 V, 2 V: {F0*1e-8:.3f}, {F2*1e-8:.3f} MV/cm")
print(f"threshold rise to source, formula: {rise:.4f} V")
print(f"threshold rise to source, Poisson: {rise_num:.4f} V")
print(f"change on halving mesh: {(rise_num-rise_coarse)*1e3:.4f} mV")
print(f"threshold rise referred to body: {rise+V_bias:.4f} V")
print(f"rise from acceptors alone, Poisson: {acceptor_rise:.4f} V")
print(f"initial slope, formula and Poisson: {slope0:.4f}, "
      f"{slope_num:.4f} V/V")
print(f"slope at 2 V, formula: {slope2:.4f} V/V")
print(f"linear estimate at 2 V: {slope0*V_bias:.4f} V")
print(f"electron sheet density at threshold, 0 V, 2 V: "
      f"{N_ref*1e-4:.3e}, {body2['N_inv']*1e-4:.3e} cm^-2")
print(f"extra surface potential, equal density: {surface_extra*1e3:.1f} mV")
print(f"gate voltage to refill electron layer: {refill*1e3:.1f} mV")
print(f"rise at equal density, formula: {rise_density_formula:.4f} V")
print(f"rise at equal density, Poisson: {rise_density:.4f} V")
print(f"densities for extrapolation: {N_low*1e-4:.0e}, "
      f"{N_high*1e-4:.0e} cm^-2")
print(f"rise by extrapolation, Poisson: {rise_line:.4f} V")
print(f"masses, long and transverse: {m_long/m0:.3f}, {m_trans/m0:.3f} m0")
print(f"lowest well level at 0 V, 2 V: {level0*1e3:.1f}, "
      f"{level2*1e3:.1f} meV")
print(f"quantum surface shift at 0 V, 2 V: {psi_q0*1e3:.1f}, "
      f"{psi_q2*1e3:.1f} mV")
print(f"quantum addition to rise: {quantum_extra*1e3:.1f} mV")
print(f"equal-density rise with quantum addition: "
      f"{rise_density+quantum_extra:.3f} V")
print(f"polysilicon doping: {N_poly*1e-6:.0e} cm^-3")
print(f"polysilicon addition, depletion formula (not valid here): {poly_extra*1e3:.1f} mV")
print(f"channel length: {L_channel*1e6:.0f} um")
print(f"charge-sharing change, triangle estimate (much too large): {sharing*1e3:.1f} mV")
print(f"extrapolated gap for n_i(T): {gap_extrap:.2f} eV")
print(f"intrinsic density at {T_hot:.0f} K: {ni_hot*1e-6:.2e} cm^-3")
print(f"threshold rise at {T_hot:.0f} K: {rise_hot:.4f} V")
print(f"threshold rise with 10 percent more doping: {rise_dop:.4f} V")
print(f"surface electrons / band density of states: {NA/Nc:.4f}")
print(f"oxide field at threshold, 2 V: {F_ox*1e-8:.3f} MV/cm")
print(f"oxide barrier, mass: {barrier:.1f} eV, {m_ox/m0:.1f} m0")
print(f"log10 of oxide tunnelling probability: {-action/np.log(10):.1f}")
print(f"silicon gap: {gap:.2f} eV; junction built-in: {V_built:.3f} V")
print(f"peak source junction field at 2 V: {F_junction*1e-8:.3f} MV/cm")
print("no test failed")
```

Printed output:

```
temperature: 300 K; thermal voltage: 0.02585 V
acceptor density: 1.0e+17 cm^-3
intrinsic density: 1.0e+10 cm^-3
relative permittivity Si, SiO2: 11.7, 3.9
oxide thickness: 5.0 nm
source-body reverse bias: 2.0 V
Fermi potential: 0.4167 V; twice: 0.8334 V
oxide capacitance: 0.6906 uF/cm2
body coefficient gamma: 0.2638 V^0.5
square roots at 0 V and 2 V: 0.9129, 1.6833 V^0.5
depletion width at 0 V, 2 V: 103.8, 191.4 nm
threshold charge at 0 V, 2 V: 0.1663, 0.3067 uC/cm2
surface field at 0 V, 2 V: 0.161, 0.296 MV/cm
threshold rise to source, formula: 0.2032 V
threshold rise to source, Poisson: 0.2032 V
change on halving mesh: -0.0006 mV
threshold rise referred to body: 2.2032 V
rise from acceptors alone, Poisson: 0.2050 V
initial slope, formula and Poisson: 0.1445, 0.1446 V/V
slope at 2 V, formula: 0.0784 V/V
linear estimate at 2 V: 0.2890 V
electron sheet density at threshold, 0 V, 2 V: 1.650e+10, 8.794e+09 cm^-2
extra surface potential, equal density: 15.8 mV
gate voltage to refill electron layer: 1.7 mV
rise at equal density, formula: 0.2220 V
rise at equal density, Poisson: 0.2227 V
densities for extrapolation: 2e+12, 4e+12 cm^-2
rise by extrapolation, Poisson: 0.2116 V
masses, long and transverse: 0.916, 0.190 m0
lowest well level at 0 V, 2 V: 51.5, 77.5 meV
quantum surface shift at 0 V, 2 V: 29.3, 49.9 mV
quantum addition to rise: 20.3 mV
equal-density rise with quantum addition: 0.243 V
polysilicon doping: 1e+20 cm^-3
polysilicon addition, depletion formula (not valid here): 2.0 mV
channel length: 10 um
charge-sharing change, triangle estimate (much too large): -6.0 mV
extrapolated gap for n_i(T): 1.21 eV
intrinsic density at 398 K: 4.86e+12 cm^-3
threshold rise at 398 K: 0.2142 V
threshold rise with 10 percent more doping: 0.2128 V
surface electrons / band density of states: 0.0037
oxide field at threshold, 2 V: 0.888 MV/cm
oxide barrier, mass: 3.1 eV, 0.4 m0
log10 of oxide tunnelling probability: -23.9
silicon gap: 1.12 eV; junction built-in: 0.977 V
peak source junction field at 2 V: 0.303 MV/cm
no test failed
```
